# The pure-Auger assumption in the emitter-limited current gain

**Problem.** The opaque, uniformly doped n-type emitter of a silicon npn transistor is described by a model in which Auger recombination alone sets the hole lifetime. Find where this assumption enters the emitter saturation current density $J_{0E}$ and the current gain $\beta$. Then add a Shockley–Read–Hall (SRH) lifetime $\tau_S$, derive the first correction, and evaluate it at the doping where Auger recombination takes control. (20 marks)

**Data.** The gains and current densities below belong to the model defined by these values.

| Quantity | Value | Status |
|---|---|---|
| Temperature $T$ | 300 K | given |
| SRH lifetime $\tau_S$ | 10⁻⁶ s | given |
| Auger coefficient $C_n$ | 3 × 10⁻³¹ cm⁶/s | assumed |
| Hole diffusivity in the emitter $D_p$ | 4 cm²/s | assumed |
| Intrinsic density in the base $n_i$ | 10¹⁰ cm⁻³ | assumed |
| Narrowing slope $A$ | 18 meV | assumed |
| Narrowing onset $N_0$ | 5 × 10¹⁷ cm⁻³ | assumed |
| Base doping $N_B$ | 10¹⁷ cm⁻³ | assumed |
| Base width $W_B$ | 500 nm | assumed |
| Electron diffusivity in the base $D_{nB}$ | 15 cm²/s | assumed |

**Premises and conventions.**

- The emitter is quasi-neutral, free of electric field, in low injection and fully ionised, so its electron density equals the doping $N$. Opaque means that its depth is taken as infinite.
- $D_p$, $C_n$ and $\tau_S$ do not depend on $N$.
- The equilibrium product of electron and hole densities in the emitter is $n_{ie}^2=n_i^2\exp(\Delta E_g/kT)$. This defines the apparent band-gap narrowing $\Delta E_g$, counted positive when the gap shrinks.
- Electrons cross the uniform base in low injection without recombining, and the collector–base voltage is zero.
- The base current is the hole current injected into the emitter. Current densities are magnitudes, and $V$ is the forward emitter–base voltage.

## (a) The Auger limit (5 marks)

Let $z$ be the depth into the emitter and $\Delta p$ the excess hole density. Steady-state diffusion with lifetime $\tau$ obeys

$$D_p\frac{d^2\Delta p}{dz^2}=\frac{\Delta p}{\tau}.$$

The bounded solution is $\Delta p(z)=\Delta p(0)\,e^{-z/L}$ with $L=\sqrt{D_p\tau}$. The junction law gives

$$\Delta p(0)=\frac{n_{ie}^2}{N}\left(e^{qV/kT}-1\right).$$

The hole current density at $z=0$ is $qD_p\Delta p(0)/L$. Its prefactor is the saturation current density:

$$J_{0E}=\frac{q\,n_{ie}^2}{N}\sqrt{\frac{D_p}{\tau}}.$$

The Auger process with two electrons and one hole has the net rate $C_n n(np-n_{ie}^2)$. Put $n=N+\Delta p$ and $p=p_0+\Delta p$, where $p_0=n_{ie}^2/N$. To first order in $\Delta p$ the rate is $C_nN(N+p_0)\Delta p$, which becomes $C_nN^2\Delta p$ for $p_0\ll N$. The Auger lifetime is therefore $\tau_A=1/(C_nN^2)$. Setting $\tau=\tau_A$ gives

$$J_A=q\,n_{ie}^2\sqrt{D_pC_n}.$$

The explicit doping has cancelled. Doping still acts through $n_{ie}$.

In the base, the electron profile is linear, and the collector current density has the prefactor $q n_i^2/G_B$ with $G_B=N_BW_B/D_{nB}$. Both currents carry the factor $e^{qV/kT}-1$, so their ratio is

$$\beta_A=\frac{\exp(-\Delta E_g/kT)}{G_B\sqrt{D_pC_n}}.$$

## (b) Where the assumption enters (4 marks)

The assumption enters at the single step $\tau=\tau_A$. The injected hole density carries a factor $1/N$, and $\sqrt{1/\tau_A}$ carries a factor $N$. Their product is free of $N$ because the whole recombination rate grows as $N^2$.

With SRH recombination present, the two rates add:

$$\frac1\tau=\frac1{\tau_S}+C_nN^2.$$

Define the crossover doping $N_c$ by equal rates, and let $r$ be the ratio of the SRH rate to the Auger rate:

$$N_c=\frac1{\sqrt{C_n\tau_S}},\qquad r=\frac{\tau_A}{\tau_S}=\left(\frac{N_c}{N}\right)^2.$$

Insertion into the general expression for $J_{0E}$ gives

$$J_{0E}=J_A\sqrt{1+r},\qquad \beta=\frac{\beta_A}{\sqrt{1+r}}.$$

Since $r>0$, the Auger result $\beta_A$ is an upper bound on the gain at the same doping and narrowing. Any further positive contribution to the base current lowers the gain again.

## (c) The first correction (3 marks)

For small $r$ the square root expands as $\sqrt{1+r}=1+r/2-r^2/8+\dots$, so the first correction is

$$\frac{J_{0E}-J_A}{J_A}\simeq\frac r2=\frac{1}{2C_n\tau_SN^2},\qquad \frac{\beta-\beta_A}{\beta_A}\simeq-\frac r2.$$

The error of the current formula can be bounded through the identity

$$1+\frac r2-\sqrt{1+r}=\frac{r^2/4}{1+r/2+\sqrt{1+r}}.$$

The right side is positive, and its denominator is larger than 2. The first correction therefore overstates the increase in current, by less than $r^2/8$.

## (d) Size of the correction (4 marks)

For the stated lifetime and the assumed Auger coefficient, the crossover doping is $N_c=$ 1.83 × 10¹⁸ cm⁻³. There $r=1$, and the first correction to the current is $+1/2$, or 50.0 %. The full square root gives an increase of 41.4 %. The difference, as a fraction of $J_A$, is 0.0858, which is within the bound of 1/8.

Equal rates halve the lifetime. Because $J_{0E}$ varies as $\tau^{-1/2}$, the current rises by $\sqrt2$, not by 2. The gain falls by 29.3 %. These relative changes at $N_c$ do not depend on the assumed value of $C_n$, which sets the position of the crossover.

For the gains, take the model narrowing $\Delta E_g=A\ln(N/N_0)$ for $N\ge N_0$, and zero below $N_0$.

| $N$ (cm⁻³) | $r$ | First correction to current (%) | Full increase (%) | $\beta_A$ | $\beta$ |
|---|---|---|---|---|---|
| 1.83 × 10¹⁸ | 1.00 | 50.0 | 41.4 | 1110 | 786 |
| 5 × 10¹⁸ | 0.133 | 6.67 | 6.46 | 551 | 518 |
| 2 × 10¹⁹ | 0.00833 | 0.417 | 0.416 | 210 | 209 |

At the crossover, $J_A$ is 4.32 × 10⁻¹⁴ A/cm², and the corrected $J_{0E}$ is 6.12 × 10⁻¹⁴ A/cm².

To keep the fractional increase in current at or below $\delta$, solve $\sqrt{1+r}\le1+\delta$:

$$N\ge\frac{N_c}{\sqrt{(1+\delta)^2-1}}.$$

For a chosen $\delta=$ 0.05, this requires $N\ge$ 5.70 × 10¹⁸ cm⁻³. The first correction alone gives the threshold $N_c/\sqrt{2\delta}$, or 5.77 × 10¹⁸ cm⁻³. That estimate is on the safe side because $(1+\delta)^2-1>2\delta$.

**Check of opacity.** Let the emitter instead end at depth $W$ on a contact where $\Delta p=0$. The profile is then proportional to $\sinh[(W-z)/L]$, and its slope at $z=0$ multiplies $J_{0E}$ by $\coth(W/L)$. At the crossover, $L=\sqrt{D_p\tau_S/2}=$ 14.1 µm. A depth of $3L$, or 42.4 µm, leaves an excess of 0.497 % over the opaque result.

## (e) Consequence for the optimum doping (4 marks)

Let $a=A/kT$ and $u=N/N_c$. For $N\ge N_0$, the narrowing factor is $\exp(\Delta E_g/kT)=(N/N_0)^a$, so

$$J_{0E}\propto u^a\sqrt{1+\frac1{u^2}},\qquad \frac{d\ln J_{0E}}{d\ln N}=a-\frac1{1+u^2}.$$

In the pure-Auger model the second term of the slope is absent. The slope is then $a>0$, and $\beta_A$ falls steadily with doping above $N_0$. Below $N_0$ it is constant. Narrowing and Auger recombination by themselves therefore give no interior optimum in this opaque model.

With SRH recombination, the slope increases with $u$. For $0<a<1$ it passes from negative to positive at

$$N_{\rm opt}=N_c\sqrt{\frac1a-1}.$$

This is a minimum of $J_{0E}$, and hence a maximum of $\beta$, provided that $N_{\rm opt}>N_0$. Below $N_0$ there is no narrowing, and the slope $-1/(1+u^2)$ is negative, so no lower current occurs there.

Here $a=$ 0.696 and $N_{\rm opt}=$ 1.21 × 10¹⁸ cm⁻³, which exceeds $N_0$ and lies below $N_c$. The gain at the optimum is 818, against 786 at the crossover. The pure-Auger formula evaluated at $N_{\rm opt}$ would give 1480, which is too high by a factor of 1.81.

**Final answer.** Dropping the pure-Auger assumption multiplies the emitter saturation current density by $\sqrt{1+1/(C_n\tau_SN^2)}$. The first fractional correction is $1/(2C_n\tau_SN^2)$. At the crossover it equals one half, while the full increase is $\sqrt2-1$. In this model the added SRH term, together with narrowing, produces the finite optimum emitter doping.